# Out-of-plane coordinates and inversion barrier of an XY₃ centre

Atom X lies at height $h$ above the plane of three Y atoms, with $C_{3v}$ symmetry and fixed bond length $r$. Put $s=h/r$, $c=\sqrt{1-s^2}$, and write each Y–X–Y angle as $\theta=2\pi/3-\delta$. The Wilson angle $\chi$ lies between one bond and the plane of the other two. The improper dihedral X–Y–Y–Y, $\omega$, lies between the planes XYY and YYY. Both are taken between $0$ and $\pi/2$ for $h\ge0$; formulas use radians. Three harmonic bends with $k>0$ and $0<\theta_0\le\pi$ give the energy

$$V=\tfrac32k(\theta-\theta_0)^2=\tfrac32k(\delta-\Delta)^2,\qquad \Delta=\frac{2\pi}{3}-\theta_0 .$$

## Results

**Geometry.** The angles depend on $s$ alone.

| Closed form | Flat, $s\ll1$ | Steep, $c\ll1$ |
|---|---|---|
| $\sin\chi=3sc/\sqrt{1+3s^2}$ | $\chi\simeq3s(1-s^2/2)$ | $\chi\simeq\frac32c(1+c^2/4)$ |
| $\tan\omega=2s/c$ | $\omega\simeq2s(1-5s^2/6)$ | $\omega\simeq\pi/2-c/2$ |
| $\cos\theta=(3s^2-1)/2$ | $\delta\simeq\sqrt3s^2(1-s^2/2)$ | $\theta\simeq\sqrt3c(1+c^2/8)$ |

The regimes meet at $s^2=1/3$, where $\theta=\pi/2$ and $\chi$ peaks at $\pi/2$.

**Energy.** Since $V/k$ depends on $s$ and $\Delta$ alone, equilibrium heights scale as $r$ and barriers as $k$. Near the plane,

$$V=\tfrac32k\left[\Delta^2-2\sqrt3\,\Delta s^2+(3+\sqrt3\,\Delta)s^4+O(s^6)\right].\tag{1}$$

- For $\Delta>0$ there is a double well with minima $\pm s_0$ and barrier $E_b$:
$$s_0^2=\frac{1+2\cos\theta_0}{3},\qquad E_b=\frac{3k}{2}\left(\frac{2\pi}{3}-\theta_0\right)^2 .$$
For small $\Delta$, $s_0^2\simeq(\Delta/\sqrt3)[1+\Delta/(2\sqrt3)]$. For small $\theta_0$, $s_0^2\simeq1-\theta_0^2/3$.
- For $\Delta=0$, $V\simeq\frac92ks^4(1-s^2)$: there is no quadratic term and hence no linear restoring force.
- For $\Delta<0$ the plane is stable. At small $|\Delta|$ the quartic term overtakes the quadratic one at $s^2\simeq2|\Delta|/\sqrt3$.

An added improper term $K\omega^2/2$ makes the plane locally stable for $K>K_c=\frac{3\sqrt3}{2}k\Delta$. A single harmonic Wilson term of equal curvature has $4/9$ times the constant $K$.

**Quantum scales.** Let $\mu=3m_Ym_X/(3m_Y+m_X)$. For a non-rotating centre with $|\Delta|\ll1$ and $3m_Ys^2/\mu\ll1$, the motion reduces to a quartic model with width $\ell$ in $s$, energy unit $E_*$ and one parameter $g$:

$$\ell=\left(\frac{\hbar^2}{9\mu kr^2}\right)^{1/6},\qquad E_*=9k\ell^4,\qquad g=\frac{\Delta}{\sqrt3\,\ell^2}.$$

| Regime | Lowest level $E_0/E_*$ |
|---|---|
| Planar, $-g\gg1$ | $g^2/2+\sqrt{-g/2}-3/(16g)$ |
| Quartic, $\lvert g\rvert\ll1$ | 0.530 − 0.362 $g$ |
| Pyramidal, $g\gg1$ | $\sqrt g-1/(4g)$ |

The zero-point energy therefore scales as $\mu^{-1/2}$ in the outer regimes and as $\mu^{-2/3}$ at $g=0$. The harmonic zero-point energy equals the barrier at $g_c=2^{2/3}$, that is, at

$$\Delta_c=2^{2/3}\sqrt3\,\ell^2\propto(\mu kr^2)^{-1/3}.$$

## Proofs

**Angles.** The unit bond vectors are $(c\cos\phi,c\sin\phi,-s)$ with $\phi=0,\pm2\pi/3$. Their scalar products give $\cos\theta=s^2-c^2/2$, equivalently $\sin(\theta/2)=\sqrt3c/2$, or

$$3s^2=1-\cos\delta+\sqrt3\sin\delta=\sqrt3\,\delta+\delta^2/2+O(\delta^3).\tag{2}$$

Inverting this series gives the flat limit of $\delta$.

The triangle formed by X, one Y and the midpoint of the other two lies in a mirror plane. Its base vertices are at distances $rc$ and $rc/2$ from the axis, so its base angles are $\beta=\arcsin s$ and $\omega=\arctan(2s/c)$. The exterior angle at X is $\beta+\omega$, whence $\sin\chi=\sin(\beta+\omega)=3sc/\sqrt{1+3s^2}$. Adding $\beta\simeq s+s^3/6$ and $\omega\simeq2s-5s^3/3$ gives the flat limit of $\chi$. Substituting $s=\sqrt{1-c^2}$ and expanding in $c$ gives the steep limits.

**Wells.** The deficit $\delta$ rises monotonically from zero with $|s|$. For $\Delta>0$, $V$ thus falls from $\frac32k\Delta^2$ at the plane to zero at $\delta=\Delta$, which gives $E_b$ and $s_0$ without expansion. Equation (2) at $\delta=\Delta$ gives the small-$\Delta$ series. Inserting the series for $\delta$ into $V$ gives (1). The improper term adds $2Ks^2$ to $-3\sqrt3k\Delta s^2$, which fixes $K_c$; the factor $4/9$ follows from $\omega/\chi\to2/3$.

**Levels.** With the centre of mass at rest, axial motion and radial motion of the Y atoms give the kinetic energy

$$T=\tfrac12\left(\mu+3m_Ys^2/c^2\right)r^2\dot s^2 .$$

The quartic model keeps the mass $\mu$ and sets $\delta=\sqrt3s^2$. Substituting $s=\ell x$ gives

$$\frac{H}{E_*}=-\frac12\frac{d^2}{dx^2}+\frac12(x^2-g)^2.\tag{3}$$

For a well $\Omega^2y^2/2+ay^3+by^4$, perturbation theory to second order in $a$ and first order in $b$ gives the lowest level

$$\frac\Omega2+\frac{3b}{4\Omega^2}-\frac{11a^2}{8\Omega^4}.$$

For $g>0$, expansion about $x=\sqrt g$ has $\Omega=a=2\sqrt g$ and $b=1/2$. For $g<0$, expansion about $x=0$ has $\Omega^2=-2g$, $a=0$, $b=1/2$ and the offset $g^2/2$. These give the outer regimes. Numerical diagonalisation of (3) gives the value and slope at $g=0$. Equating $\sqrt g$ to the scaled barrier $g^2/2$ gives $g_c$.

## Numbers for a model of H₃O⁺

Assume $r$ = 1.0 Å, $k$ = 3 eV/rad² and $\theta_0$ = 112°; the results belong to this model. The oxygen lies 0.289 Å above the hydrogen plane, the barrier is 87.7 meV, and $K_c$ = 1.09 eV/rad². At the minimum:

| Angle (degrees) | Closed form | Leading term | With first correction |
|---|---|---|---|
| $\chi$ | 47.94 | 49.70 | 47.62 |
| $\omega$ | 31.13 | 33.13 | 30.82 |
| $\delta$ | 8.00 | 8.30 | 7.95 |

With masses 15.995 amu (O), 1.008 amu (H) and 2.014 amu (D), the quartic model gives the following scales and two lowest levels $E_0$, $E_1$, the latter two by diagonalising (3).

| Ion | $\ell$ | $E_*$ (meV) | $g$ | $\Delta_c$ (degrees) | $E_0$ (meV) | $E_1-E_0$ (meV) |
|---|---|---|---|---|---|---|
| H₃O⁺ | 0.198 | 41.8 | 2.05 | 6.20 | 49.1 | 8.83 |
| D₃O⁺ | 0.181 | 29.1 | 2.46 | 5.17 | 40.7 | 2.57 |

Both ions lie on the pyramidal side of the crossover, with $g_c<g<2g_c$ and both levels below the barrier. Deuteration leaves $E_b$ unchanged, raises $g$ as $\mu^{1/3}$ and reduces the splitting.